# Lithium levels by attaching an electron to Li+: test program

The explicit determinant matrices use the small basis 6-31G, and the comparison with full CI is repeated in a 7s4p basis. The final ionization and excitation energies come from a 12s7p3d basis of 48 functions; their last printed digits still depend on the basis.

```python
"""Lithium levels from electron attachment to Li+.

Result under test: the roots omega = E(Li) - E(Li+) of
exp(-T) H exp(T) - E(Li+), projected on 1p and 2p1h determinants,
give ionization energy -omega(2s) and excitation omega(2p)-omega(2s).
T is the cluster operator of Li+; p means an added particle and h a hole.
Orbital 0 is the occupied 1s orbital; all other orbitals are virtual.
Energies are in hartree (Eh), except for the final conversions to eV.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, fci, ao2mo
from pyscf.cc import eom_rccsd

EV = physical_constants["Hartree energy in eV"][0]


def even_tempered(start, ratio, s_powers, p_powers=(), d_powers=()):
    shells = []
    for ang, powers in enumerate((s_powers, p_powers, d_powers)):
        shells += [[ang, [start * ratio**k, 1.0]] for k in powers]
    return {"Li": shells}


def attach(basis, nroots=4):
    """CCSD for Li+ followed by EA-EOM-CCSD."""
    mol = gto.M(atom="Li 0 0 0", charge=1, spin=0, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    ccsd = cc.RCCSD(mf)
    ccsd.conv_tol = 1e-10
    ccsd.conv_tol_normt = 1e-8
    ccsd.kernel()
    assert ccsd.converged
    eom = eom_rccsd.EOMEA(ccsd)
    eom.conv_tol = 1e-9
    eom.max_cycle = 100
    roots, vectors = eom.kernel(nroots=nroots)
    return mol, mf, ccsd.e_tot, np.real(np.array(roots)), vectors


def orbital_integrals(mol, mf):
    c = mf.mo_coeff
    return c.T @ mf.get_hcore() @ c, ao2mo.kernel(mol, c)


def full_ci_roots(mol, mf, cation_energy):
    """Four lowest full-CI energies of Li relative to Li+."""
    h, eri = orbital_integrals(mol, mf)
    solver = fci.direct_spin1.FCI()
    solver.conv_tol = 1e-10
    solver.max_cycle = 200
    solver.max_space = 30
    energies, _ = solver.kernel(h, eri, h.shape[0], (2, 1), nroots=4)
    return np.array(energies) - cation_energy


def string_replacements(norb, nelec):
    """Matrices of a^dagger_p a_q for electrons of one spin."""
    strings = list(combinations(range(norb), nelec))
    index = {s: i for i, s in enumerate(strings)}
    ops = np.zeros((norb, norb, len(strings), len(strings)))
    for col, string in enumerate(strings):
        for position, q in enumerate(string):
            for p in range(norb):
                if p in string and p != q:
                    continue
                new = list(string)
                new[position] = p
                swaps = sum(x > y for x, y in combinations(new, 2))
                ops[p, q, index[tuple(sorted(new))], col] = (-1)**swaps
    return strings, ops


def determinant_hamiltonian(h, eri, nalpha, nbeta):
    """Hamiltonian and replacement matrices in a fixed-spin sector."""
    n = h.shape[0]
    sa, ea = string_replacements(n, nalpha)
    sb, eb = string_replacements(n, nbeta)
    ia, ib = np.eye(len(sa)), np.eye(len(sb))
    ops = np.array([[np.kron(ea[p, q], ib) + np.kron(ia, eb[p, q])
                     for q in range(n)] for p in range(n)])
    dim = ops.shape[-1]
    flat = ops.reshape(n * n, dim, dim)
    one_body = h - 0.5 * np.einsum("prrq->pq", eri)
    ham = np.tensordot(one_body.ravel(), flat, axes=1)
    folded = np.tensordot(eri.reshape(n * n, n * n), flat, axes=1)
    for left, right in zip(flat, folded):
        ham += 0.5 * left @ right
    dets = [(a, b) for a in sa for b in sb]
    return ham, ops, dets


# Small matrix problem: build the transformed Hamiltonian from determinants.
mol6, mf6, e6, eom6, _ = attach("6-31g")
h6, packed6 = orbital_integrals(mol6, mf6)
n6 = h6.shape[0]
eri6 = ao2mo.restore(1, packed6, n6)
ham_cation, _, _ = determinant_hamiltonian(h6, eri6, 1, 1)
cation_values, cation_vectors = np.linalg.eigh(ham_cation)
assert abs(cation_values[0] - e6) < 1e-7
coeff = cation_vectors[:, 0].reshape(n6, n6)
coeff = coeff / coeff[0, 0]
t1 = coeff[1:, 0]
t2 = coeff[1:, 1:] - np.outer(t1, t1)

ham_atom, replace, dets = determinant_hamiltonian(h6, eri6, 2, 1)
single_sum = np.tensordot(t1, replace[1:, 0], axes=1)
T = single_sum.copy()
for a in range(1, n6):
    partner = np.tensordot(t2[a - 1], replace[1:, 0], axes=1)
    T += 0.5 * replace[a, 0] @ partner
assert np.max(np.abs(T @ T @ T)) < 1e-12
unit = np.eye(len(dets))
hbar = (unit - T + T @ T / 2) @ ham_atom @ (unit + T + T @ T / 2)

holes = np.array([2 - int(0 in a) - int(0 in b) for a, b in dets])
one_particle = np.where(holes == 0)[0]
eom_space = np.where(holes <= 1)[0]


def lowest(matrix, selected):
    values = np.linalg.eigvals(matrix[np.ix_(selected, selected)])
    values = values[np.argsort(values.real)][:4]
    assert np.max(np.abs(values.imag)) < 1e-7
    return values.real - e6


bare_block = ham_atom[np.ix_(one_particle, one_particle)]
assert np.allclose(bare_block - mf6.e_tot * np.eye(n6 - 1),
                   np.diag(mf6.mo_energy[1:]), atol=1e-7)
roots_1p = lowest(hbar, one_particle)
roots_explicit = lowest(hbar, eom_space)
roots_complete = lowest(hbar, np.arange(len(dets)))
fci6 = full_ci_roots(mol6, mf6, e6)
assert np.allclose(roots_explicit, eom6, atol=2e-6)
assert np.allclose(roots_complete, fci6, atol=2e-6)

# Full CI measures the missing 3p2h space in a larger sp basis.
medium_basis = even_tempered(0.03, 4.0, range(7), range(4))
molm, mfm, em, eomm, _ = attach(medium_basis)
fcim = full_ci_roots(molm, mfm, em)
assert np.max(np.abs(eomm - fcim)) < 5e-4

# Production basis and its subsets.
start, ratio = 0.015, 2.5
s_basis = even_tempered(start, ratio, range(12))
sp_basis = even_tempered(start, ratio, range(12), range(7))
spd_basis = even_tempered(start, ratio, range(12), range(7), (2, 3, 4))
_, mfs, _, eoms, _ = attach(s_basis, 2)
_, mfsp, _, eomsp, _ = attach(sp_basis)
mol, mf, e_cation, roots, vectors = attach(spd_basis)
assert np.ptp(roots[1:4]) < 1e-5

ao_l = np.concatenate([
    np.repeat(mol.bas_angular(b),
              (2 * mol.bas_angular(b) + 1) * mol.bas_nctr(b))
    for b in range(mol.nbas)])
for root, ang in enumerate((0, 1, 1, 1)):
    amplitude = mf.mo_coeff[:, 1:] @ np.real(vectors[root][:mol.nao - 1])
    assert np.sum(amplitude[ao_l == ang]**2) > 0.999 * np.sum(amplitude**2)

shift_s = eoms[0] - mfs.mo_energy[1]
shift_sp = eomsp[0] - mfsp.mo_energy[1]
shift_2s = roots[0] - mf.mo_energy[1]
shift_2p = np.mean(roots[1:4]) - np.mean(mf.mo_energy[2:5])
assert abs(shift_sp) > abs(shift_s)
assert shift_2s < 0 and shift_2p < 0

# Separate calculation of the neutral atom, with its own orbitals.
neutral = gto.M(atom="Li 0 0 0", spin=1, basis=spd_basis, verbose=0)
uhf = scf.UHF(neutral)
uhf.conv_tol = 1e-11
uhf.kernel()
assert uhf.converged
ucc = cc.UCCSD(uhf)
ucc.conv_tol = 1e-9
ucc.kernel()
assert ucc.converged
separate_ionization = e_cation - ucc.e_tot
ionization = -roots[0]
excitation = np.mean(roots[1:4]) - roots[0]
assert abs(separate_ionization - ionization) < 5e-4
assert abs(ionization * EV - 5.39) < 0.03
assert abs(excitation * EV - 1.85) < 0.03


def show(label, value, unit_name="Eh", digits=6):
    print(f"{label}: {value:.{digits}f} {unit_name}")


print("6-31G: orbitals, 1p, 2p1h, 3p2h determinants (counts):",
      n6, *(int(np.sum(holes == k)) for k in range(3)))
show("6-31G Li+ HF energy", mf6.e_tot)
show("6-31G Li+ CCSD energy", e6)
show("6-31G Li+ exact energy in basis", cation_values[0])
for name, i in (("2s", 0), ("2p", 1)):
    show(f"6-31G {name} orbital energy", mf6.mo_energy[i + 1])
    show(f"6-31G {name} root, Hbar in 1p only", roots_1p[i])
    show(f"6-31G {name} root, explicit 1p+2p1h", roots_explicit[i])
    show(f"6-31G {name} root, EOM solver", eom6[i])
    show(f"6-31G {name} root, full CI", fci6[i])
print("Medium basis: 7s4p, smallest exponent 0.03 bohr^-2, ratio 4")
for name, i in (("2s", 0), ("2p", 1)):
    show(f"Medium {name} root, EOM", eomm[i])
    show(f"Medium {name} root, full CI", fcim[i])
    show(f"Medium {name} EOM minus full CI", eomm[i] - fcim[i], digits=7)
show("Medium excitation, EOM", eomm[1] - eomm[0])
show("Medium excitation, full CI", fcim[1] - fcim[0])
print(f"Production basis: 12s7p3d, {mol.nao} functions")
show("Smallest s and p exponent", start, "bohr^-2", 3)
show("Exponent ratio", ratio, "(no unit)", 1)
print("d exponents (bohr^-2):",
      *(f"{start * ratio**k:.5f}" for k in (2, 3, 4)))
show("s-only 2s root", eoms[0])
show("s-only 2s shift from orbital energy", shift_s)
show("sp 2s root", eomsp[0])
show("sp 2s shift from orbital energy", shift_sp)
show("sp excitation", np.mean(eomsp[1:4]) - eomsp[0])
show("spd Li+ HF energy", mf.e_tot)
show("spd Li+ CCSD energy", e_cation)
show("spd 2s orbital energy", mf.mo_energy[1])
show("spd 2p orbital energy", np.mean(mf.mo_energy[2:5]))
show("spd 2s EOM root", roots[0])
show("spd 2p EOM root", np.mean(roots[1:4]))
show("spd 2s shift from orbital energy", shift_2s)
show("spd 2p shift from orbital energy", shift_2p)
show("Ionization from separate CCSD energies", separate_ionization)
show("Hartree energy", EV, "eV", 6)
show("Ionization energy", ionization)
show("Ionization energy", ionization * EV, "eV", 4)
show("2s to 2p excitation", excitation)
show("2s to 2p excitation", excitation * EV, "eV", 4)
print("verified")
```

Running it gives:

```
6-31G: orbitals, 1p, 2p1h, 3p2h determinants (counts): 9 8 92 224
6-31G Li+ HF energy: -7.235480 Eh
6-31G Li+ CCSD energy: -7.235643 Eh
6-31G Li+ exact energy in basis: -7.235643 Eh
6-31G 2s orbital energy: -0.195749 Eh
6-31G 2s root, Hbar in 1p only: -0.195691 Eh
6-31G 2s root, explicit 1p+2p1h: -0.195903 Eh
6-31G 2s root, EOM solver: -0.195903 Eh
6-31G 2s root, full CI: -0.195911 Eh
6-31G 2p orbital energy: -0.124555 Eh
6-31G 2p root, Hbar in 1p only: -0.124552 Eh
6-31G 2p root, explicit 1p+2p1h: -0.124666 Eh
6-31G 2p root, EOM solver: -0.124666 Eh
6-31G 2p root, full CI: -0.124671 Eh
Medium basis: 7s4p, smallest exponent 0.03 bohr^-2, ratio 4
Medium 2s root, EOM: -0.196876 Eh
Medium 2s root, full CI: -0.196887 Eh
Medium 2s EOM minus full CI: 0.0000111 Eh
Medium 2p root, EOM: -0.128743 Eh
Medium 2p root, full CI: -0.128774 Eh
Medium 2p EOM minus full CI: 0.0000313 Eh
Medium excitation, EOM: 0.068133 Eh
Medium excitation, full CI: 0.068113 Eh
Production basis: 12s7p3d, 48 functions
Smallest s and p exponent: 0.015 bohr^-2
Exponent ratio: 2.5 (no unit)
d exponents (bohr^-2): 0.09375 0.23438 0.58594
s-only 2s root: -0.196170 Eh
s-only 2s shift from orbital energy: 0.000120 Eh
sp 2s root: -0.197868 Eh
sp 2s shift from orbital energy: -0.001577 Eh
sp excitation: 0.068632 Eh
spd Li+ HF energy: -7.235248 Eh
spd Li+ CCSD energy: -7.272388 Eh
spd 2s orbital energy: -0.196290 Eh
spd 2p orbital energy: -0.128617 Eh
spd 2s EOM root: -0.197946 Eh
spd 2p EOM root: -0.130040 Eh
spd 2s shift from orbital energy: -0.001656 Eh
spd 2p shift from orbital energy: -0.001423 Eh
Ionization from separate CCSD energies: 0.197925 Eh
Hartree energy: 27.211386 eV
Ionization energy: 0.197946 Eh
Ionization energy: 5.3864 eV
2s to 2p excitation: 0.067906 Eh
2s to 2p excitation: 1.8478 eV
verified
```
